# Polar Phonon Energy Loss per Path Length and Its Maximum

## The decision

A transport calculation for electrons injected into an oxide must settle early which scattering processes it needs. If the emission of polar optical phonons can take up the energy supplied by the field, electrons injected near the conduction-band edge can stay there and a model with this process alone may serve. If it cannot, the electrons heat up and the calculation needs further processes. A first estimate compares the force of the field with the largest energy loss per unit path length that polar emission can provide.

For a parabolic band and one phonon energy, at zero temperature and lowest order in the coupling, this largest loss occurs at an electron energy of 1.72 phonon energies. The loss is counted along the electron's path. The loss of forward momentum is a different quantity, with its maximum elsewhere.

## Model and units

Hartree atomic units are used: $\hbar=e=m_e=4\pi\varepsilon_0=1$. An electron of band mass $m$ has energy $E=k^2/2m$, measured from the band edge, and speed $v=k/m$. Longitudinal optical phonons all have energy $\omega$, whatever their wavevector $\mathbf q$. The medium is infinite and isotropic, with volume $V$. The electron is unscreened by other carriers, and the overlap of the periodic parts of its initial and final states is set to one.

Let $\varepsilon_>$ and $\varepsilon_<$ be the dielectric constants at frequencies well above and well below the phonon mode, and define

$$\Delta=\frac1{\varepsilon_>}-\frac1{\varepsilon_<}>0,\qquad x=\frac E\omega .$$

With a single polar mode these constants are the high-frequency and static ones. With several well-separated modes, each can be given its own pair, as an approximation.

## Coupling strength from electrostatics

An electron at $\mathbf r$ couples linearly to the lattice polarization:

$$H=\sum_{\mathbf q}\left[\omega b_{\mathbf q}^\dagger b_{\mathbf q}+M_qe^{i\mathbf q\cdot\mathbf r}b_{\mathbf q}+M_q^*e^{-i\mathbf q\cdot\mathbf r}b_{\mathbf q}^\dagger\right].$$

To find $|M_q|^2$, hold the charge fixed. Completing the square for one wavevector gives

$$\omega\left(b^\dagger+\frac{M e^{i\mathbf q\cdot\mathbf r}}\omega\right)\left(b+\frac{M^*e^{-i\mathbf q\cdot\mathbf r}}\omega\right)-\frac{|M|^2}{\omega}.$$

The first term is a displaced oscillator with the old spectrum. The lattice therefore lowers the energy by $|M|^2/\omega$ for each $\mathbf q$.

Electrostatics gives the same lowering. The energy of a fixed unit point charge in a linear medium has the Fourier contribution $\frac12\,4\pi/(Vq^2\varepsilon)$. With the ions frozen, $\varepsilon=\varepsilon_>$; once they have relaxed, $\varepsilon=\varepsilon_<$. Relaxed minus frozen is $-\frac12(4\pi/Vq^2)\Delta$. Equating the two lowerings,

$$\frac{|M_q|^2}{\omega}=\frac{2\pi\Delta}{Vq^2}
\quad\Longrightarrow\quad |M_q|^2=\frac{2\pi\omega\Delta}{Vq^2}.$$

The factor $1/q^2$ comes from the long range of the Coulomb field and favours small momentum transfers.

## The emission rate

At zero temperature there are no phonons to absorb, and emission into an empty mode has matrix element $M_q^*$. The golden rule gives

$$W=2\pi\sum_{\mathbf q}|M_q|^2\,\delta\!\left(\frac{|\mathbf k-\mathbf q|^2}{2m}+\omega-\frac{k^2}{2m}\right).$$

Replace the sum by $V\int d^3q/(2\pi)^3$. The prefactors combine to $2\pi\cdot2\pi\omega\Delta/(8\pi^3)=\omega\Delta/2\pi$. With $\mu$ the cosine of the angle between $\mathbf q$ and $\mathbf k$, $d^3q=2\pi q^2\,dq\,d\mu$, so the $q^2$ cancels:

$$W=\omega\Delta\int dq\int_{-1}^{1}d\mu\;\delta\!\left(\frac{q^2}{2m}-\frac{kq\mu}{m}+\omega\right).$$

The argument of the delta function changes with $\mu$ at the rate $-kq/m=-vq$. The angular integral is therefore $1/(vq)$, provided that the root

$$\mu_0=\frac{q^2+2m\omega}{2kq}$$

does not exceed one. This condition reads $q^2-2kq+2m\omega\le0$, which holds for

$$k-k'\le q\le k+k',\qquad k'=\sqrt{k^2-2m\omega}.$$

Here $k'$ is the wavenumber after emission. It is real only if $E\ge\omega$, as energy conservation demands. The remaining integral is

$$W=\frac{\omega\Delta}{v}\int_{k-k'}^{k+k'}\frac{dq}{q}
=\frac{\omega\Delta}{v}\ln\frac{k+k'}{k-k'}.$$

Multiply the numerator and denominator inside the logarithm by $k+k'$. The denominator becomes $k^2-k'^2=2m\omega$. Since $k^2=2m\omega x$ and $k'^2=2m\omega(x-1)$,

$$\frac{k+k'}{k-k'}=\left(\sqrt x+\sqrt{x-1}\right)^2 .$$

Now define $u\ge0$ by $\sqrt x=\cosh u$. Then $\sqrt{x-1}=\sinh u$, their sum is $e^u$, and the logarithm is $2u$. Thus

$$W=\frac{2\omega\Delta\,u}{v},\qquad u=\operatorname{arccosh}\sqrt x .$$

Inserting $v=\sqrt{2\omega x/m}$ gives the equivalent form

$$W=2\alpha\omega\frac{u}{\sqrt x},\qquad \alpha=\Delta\sqrt{\frac m{2\omega}},$$

where $\alpha$ is the dimensionless Fröhlich constant. Lowest-order theory requires $W\ll\omega$, so that the initial state is sharp on the scale of the phonon energy.

## Energy loss per unit path length

In a path element $ds$ the electron spends the time $ds/v$ and emits with probability $W\,ds/v$. Each emission costs $\omega$. The mean loss per length is therefore

$$S=\frac{\omega W}{v}=\frac{2\omega^2\Delta\,u}{v^2}.$$

Since $v^2=2\omega x/m$,

$$\boxed{S(E)=m\omega\Delta\,\frac{\operatorname{arccosh}\sqrt x}{x}\quad(x>1),\qquad S=0\quad(x\le1).}$$

In SI units, with $\omega$ now an angular frequency and $x=E/\hbar\omega$, the prefactor is $(e^2/4\pi\varepsilon_0)(m\omega/\hbar)\Delta$.

**Near threshold.** From $\sinh^2u=x-1$ follows $u\simeq\sqrt{x-1}$, so

$$\frac{S}{m\omega\Delta}\simeq\sqrt{x-1}.$$

The loss starts with infinite slope, because the range of allowed $q$ has width $2k'$ and opens as a square root.

**At high energy.** Here $\sqrt x+\sqrt{x-1}\simeq2\sqrt x$, so $u\simeq\frac12\ln4x$ and

$$\frac{S}{m\omega\Delta}\simeq\frac{\ln4x}{2x}.$$

At $x=10$ this gives $0.184$, against $0.182$ from the full formula. The rate contributes one factor $1/v$ and the conversion from time to path another. Together they fall as $1/x$, which the slowly growing logarithm cannot offset.

## The maximum

In terms of $u$ the loss is $S/(m\omega\Delta)=u/\cosh^2u$. Differentiate:

$$\frac{d}{du}\frac{u}{\cosh^2u}
=\frac1{\cosh^2u}-\frac{2u\sinh u}{\cosh^3u}
=\frac{1-2u\tanh u}{\cosh^2u}.$$

The function $u\tanh u$ has derivative $\tanh u+u/\cosh^2u>0$ for $u>0$. It rises from zero without limit, so the numerator changes sign once, from positive to negative. Because $x=\cosh^2u$ increases with $u$, the loss also has one maximum as a function of energy. Its condition is

$$2u\tanh u=1 .$$

Numerical root finding gives $u=0.77170$. At the root $\tanh u=1/(2u)$, hence $1/\cosh^2u=1-\tanh^2u=1-1/(4u^2)$. The position and height follow:

$$x_{\max}=\frac{4u^2}{4u^2-1}=1.7235,$$

$$\frac{S_{\max}}{m\omega\Delta}=u\left(1-\frac1{4u^2}\right)=u-\frac1{4u}=0.4477 .$$

The mass, phonon energy and coupling affect the height but not $x_{\max}$. At lowest order the coupling enters only as a prefactor, so in a parabolic band the shape of the curve can depend only on $E/\omega$.

The maximum is lopsided:

| $E/\omega$ | $S/(m\omega\Delta)$ |
|---:|---:|
| 1.1 | 0.283 |
| 1.5 | 0.439 |
| 1.72 | 0.448 |
| 3.0 | 0.382 |
| 5.0 | 0.289 |
| 10.0 | 0.182 |

The loss reaches 63% of its peak only a tenth of a phonon energy above threshold, but has dropped by just 15% at $x=3$.

## Forward momentum has another maximum

An emission removes the forward momentum $q\mu_0=(q^2+2m\omega)/2k$. Weighting the integrand of $W$ with it gives the forward momentum lost per unit time:

$$P=\frac{\omega\Delta}{v}\int_{k-k'}^{k+k'}\frac{dq}{q}\,\frac{q^2+2m\omega}{2k}
=\frac{\omega\Delta}{v}\left[\frac{2m\omega u}{k}+\frac{(k+k')^2-(k-k')^2}{4k}\right].$$

The last fraction equals $k'$. Since $m/k=1/v$, the first term is $2\omega^2\Delta u/v^2=S$. The second is $\omega\Delta k'/v=m\omega\Delta\,k'/k$, and $k'/k=\sinh u/\cosh u$. Therefore

$$P=S+m\omega\Delta\tanh u .$$

The two differ because energy conservation reads $\omega=vq\mu_0-q^2/2m$. Forward momentum loss multiplied by speed exceeds the energy loss by the recoil term $q^2/2m$. This term is present even in emission without deflection, where $q=k-k'$, and grows with the angle of deflection.

The derivative of $P/(m\omega\Delta)$ is

$$\frac{1-2u\tanh u}{\cosh^2u}+\frac1{\cosh^2u}=\frac{2(1-u\tanh u)}{\cosh^2u}.$$

Its zero is at $u=1.1997$, again found numerically. There $\tanh u=1/u$, so $x=u^2/(u^2-1)=3.28$, and the height is $u(1-1/u^2)+1/u=u$, or $1.20$. The emission rate, proportional to $u/\cosh u$, has derivative proportional to $(1-u\tanh u)/\cosh u$ and peaks at the same energy.

At the energy-loss maximum, $1/u=2\tanh u$ gives

$$\frac PS=1+\frac{\sinh u\cosh u}{u}=1+2\sinh^2u=2x_{\max}-1=2.45 .$$

Using $S$ as the friction force in a momentum balance would thus understate it by more than a factor of two at this energy.

## Balance with an electric force

Let $F$ be the magnitude of the electric force. For an electron moving along it, the mean energy obeys

$$\frac{dE}{ds}=F-S(E),$$

if discrete emissions are replaced by their mean. For $0<F<S_{\max}$ there are two balance energies. A small departure $\delta$ from either obeys $d\delta/ds=-S'(E)\delta$. It decays on the rising side of the curve and grows on the falling side. The lower balance is stable; within this equation for undeflected motion, the upper one separates electrons that settle at the lower balance from electrons that gain energy continuously. For $F>S_{\max}$ the gain exceeds the mean loss at every energy.

Scattering changes this picture, because a deflected electron gains only $F\cos\theta$ per path length, where $\theta$ is its angle to the force. In a uniform steady state, averaged over the electrons, the power gained equals the power lost:

$$F\langle v\cos\theta\rangle=\langle vS\rangle\le S_{\max}\langle v\rangle .$$

A steady state held by polar emission alone therefore requires, for $\langle v\cos\theta\rangle>0$,

$$F\le S_{\max}\frac{\langle v\rangle}{\langle v\cos\theta\rangle}.$$

The last fraction is at least one. This bound therefore needs the angular distribution. Momentum balance gives one that does not. The mean momentum removed by an emission points along $\mathbf k$, so a steady state requires $F=\langle P\cos\theta\rangle\le P_{\max}=1.20\,m\omega\Delta$, which is 2.7 times $S_{\max}$. Fluctuations matter too: a long free flight can carry an electron past the upper balance energy even when $F<S_{\max}$.

## Example: a silicon dioxide tunnel layer

Consider a 10 nm SiO$_2$ tunnel layer. Electrons tunnel into the oxide conduction band and are then accelerated. As model inputs of roughly the right size, take a band mass of 0.5 electron masses, an upper polar phonon at 0.153 eV, and dielectric constants of 2.25 above and 3.0 below that mode. The digits of these inputs are choices, not measurements, and the digits of the results below let the arithmetic be followed; they do not express accuracy for the real oxide. Then

$$\Delta=\frac1{2.25}-\frac1{3.0}=0.1111 .$$

In atomic units $m\omega\Delta$ is an energy per Bohr radius. Converting the units gives $m\omega\Delta=0.1606$ eV/nm. The peak values are

$$E_{\max}=1.7235\times0.153\ \text{eV}=0.264\ \text{eV},$$

$$S_{\max}=0.4477\times0.1606\ \text{eV/nm}=0.0719\ \text{eV/nm}.$$

For one elementary charge, 1 eV/nm corresponds to 10 MV/cm, so the equivalent field is 0.72 MV/cm. The mean free path between emissions follows from $S=\omega/\lambda$:

$$\lambda=\frac{0.153\ \text{eV}}{0.0719\ \text{eV/nm}}=2.13\ \text{nm}.$$

At the peak-energy speed of 0.431 nm/fs, this takes 4.9 fs.

At 0.5 MV/cm, numerical solution of $F=S(E)$ gives a stable balance at 0.173 eV and an unstable one at 0.675 eV. The stable value should not be read as a steady electron energy. One emission from 0.173 eV leaves only 0.020 eV, so the motion there consists of acceleration and sudden drops, not of continuous friction. The unstable value is not a runaway threshold either, because it ignores deflection. When electrons are followed through discrete, deflecting emissions at this field, about 98% of those started along the force at 0.75 eV, and about 90% of those started at 1.5 eV, fall back below 0.2 eV within about a picosecond.

At an oxide field of 8 MV/cm the force is 0.8 eV/nm, eleven times the peak loss. Over one free path of 2.13 nm, forward motion gains 1.70 eV, while one emission removes 0.153 eV. This uses the free path at the peak energy, which the electron soon leaves, so it is a comparison of scales. It answers the opening question for these parameters: in this model, upper-mode polar emission cannot hold forward-moving electrons near the band edge. Deflection does not rescue a steady state, since the momentum bound is $P_{\max}=1.20\times0.1606=0.193$ eV/nm, or 1.93 MV/cm, about a quarter of the applied field.

## What the example leaves out

The following changes are made one at a time, with the other inputs fixed, except that the temperature is also tried with both modes present. In the first three items the rates come from numerical integration of the golden rule over final directions, and each new peak from a numerical search. The last item averages the loss formula instead.

- **A second phonon.** Take a lower mode at 0.063 eV, with dielectric constants 3.0 above and 3.9 below it. The peak loss rises by 21% to 0.0869 eV/nm and moves down to 0.248 eV. The shift has a simple cause: at 0.264 eV the electron has more than four lower-phonon energies, so that mode's loss is already falling and tilts the sum downwards. Giving each mode its own pair of constants is approximate here. If each pair sets only the ratio of its mode's transverse and longitudinal frequencies, and the couplings are taken from one dielectric function containing both modes, the peak is 0.0892 eV/nm, about 3% higher.
- **Temperature.** For phonon occupation $n$, emission is multiplied by $n+1$ and absorption by $n$; the net loss is their difference. At 300 K the upper mode alone gives 0.0718 eV/nm, practically unchanged. Both modes give 0.0866 eV/nm, slightly below their zero-temperature value.
- **Band shape.** Use $E(1+E/E_g)=k^2/2m$ with $E_g=9$ eV, keeping unit overlap. The upper-mode peak rises by 4% to 0.0750 eV/nm and moves to 0.278 eV.
- **Coupling strength.** The Fröhlich constant is $\alpha=0.74$. At the peak the lifetime width $\hbar W$ is 0.133 eV, or 0.87 of the phonon energy. The condition $W\ll\omega$ fails. As an illustration, average $S$ over a Lorentzian in electron energy, centred at 0.264 eV with this full width. The loss there falls by 25% to 0.0537 eV/nm. This is not a strong-coupling theory, and the true correction may differ.

## Reading the result for a real layer

The inputs are meant to represent SiO$_2$, but the band mass is uncertain and the loss scales with it: doubling $m$ at fixed $\omega$ and $\Delta$ doubles $S_{\max}$. The field of 8 MV/cm is a rough value for strong tunnelling injection. The assumption most clearly broken is weak coupling; the smearing estimate suggests a change of some tens of per cent, without bounding it. None of the changes sized above approaches the factor of eleven between applied force and peak loss, but that factor refers to undeflected motion. Against the momentum bound at zero temperature the margin is 4.2 for the upper mode, 3.3 with both modes, and 1.6 with both modes and a doubled mass. Electrons heated to several eV also meet nonpolar phonon scattering, which is absent here and must be included before predicting their energy distribution.

Thickness matters as well. Dividing 10 nm by the free path gives 4.7 emissions, but this counts the upper mode only and assumes that the electron stays at the peak energy and travels straight through the whole layer in the conduction band. At 8 MV/cm the electron heats quickly and its free path grows; followed from the band edge in this model, it emits only about 1.5 upper-mode phonons over 10 nm. The tunnelling distance must first be subtracted. For a triangular barrier of height $\phi_B$ it is $\phi_B/F$, so barrier shape and field determine how much oxide remains for heating. In an interfacial oxide about 1 nm thick, the whole layer is shorter than the free path found here. For electrons that enter its conduction band with energy above the barrier, a mean loss per length describes individual crossings poorly, and the calculation should follow separate emission events. Electrons that tunnel in from below are a different case. With a barrier of about 3 eV, reaching the conduction band within 1 nm would take a field of about 30 MV/cm, far above ordinary operating fields. At lower fields they tunnel through the whole layer, and the loss formula does not apply to them.
